# Inertial lift on a 100 nm sphere compared with adhesion: verification in Python

```python
# RESULT UNDER TEST: a fixed sphere touching a plane wall in slow shear flow
# feels the inertial lift  F = C * density * shear^2 * radius^4,  C about 9.22,
# which for a 100 nm sphere at 1e6 per second is far below 1 nN of adhesion.
# C is computed from the reciprocal theorem, F = -density * integral w.(u.grad u),
#   u : Stokes flow past the fixed sphere in the shear flow z e_x
#   w : Stokes flow of the sphere moving at unit speed along the wall normal
# Flow calculations use radius = viscosity = shear rate = 1; the wall is z = 0,
# h is the height of the sphere centre, m the azimuthal order (1 for u, 0 for w).
# Velocity components are (R cos m phi, P sin m phi, Z cos m phi).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def harmonic_table(r, Z, m, top):
    """Decaying solid harmonics P_n^m(cos theta)/distance^(n+1), n = 0..top."""
    q = r**2 + Z**2
    t = np.zeros((top + 1, r.size))
    t[m] = (np.ones_like(r), r, 3 * r**2)[m] / q**(m + 0.5)
    for n in range(m + 1, top + 1):
        older = t[n - 2] if n >= 2 else 0.0
        t[n] = ((2*n - 1) * Z * t[n - 1] - (n + m - 1) * older) / ((n - m) * q)
    return t


def harmonics_and_slopes(r, Z, m, N):
    """Harmonic s, ds/dr, s/r (only needed for m = 1), ds/dZ for n = 0..N+1."""
    n = np.arange(N + 2)[:, None]
    s = harmonic_table(r, Z, m, N + 2)
    dz = -(n - m + 1) * s[1:]
    if m == 0:
        dr = -harmonic_table(r, Z, 1, N + 2)[1:]
        over_r = np.zeros_like(dr)
    else:
        low = n * (n + 1) * harmonic_table(r, Z, 0, N + 2)[1:]
        high = harmonic_table(r, Z, 2, N + 2)[1:]
        dr, over_r = (low - high) / 2, (low + high) / 2
    return s[:-1], dr, over_r, dz


def lamb_modes(r, Z, m, N, tables):
    """Free-space Stokes modes: pressure, potential and (m = 1) toroidal."""
    n = np.arange(1, N + 1)[:, None]
    s, dr, over_r, dz = [g[1:N + 1] for g in tables]
    c1 = (2 - n) / (2 * n * (2*n - 1))
    c2 = (n + 1) / (n * (2*n - 1))
    q = r**2 + Z**2
    parts = [np.array([c1*q*dr + c2*r*s, -m*c1*q*over_r, c1*q*dz + c2*Z*s]),
             np.array([dr, -m * over_r, dz])]
    if m == 1:
        parts.append(np.array([Z * over_r, r * dz - Z * dr, -s]))
    return np.concatenate(parts, axis=1)


def wall_modes(r, z, h, m, N):
    """Lamb modes plus the image that cancels their velocity on the wall."""
    direct = lamb_modes(r, z - h, m, N, harmonics_and_slopes(r, z - h, m, N))
    tables = harmonics_and_slopes(r, -z - h, m, N)
    mirror = lamb_modes(r, -z - h, m, N, tables)
    n = np.arange(1, N + 1)[:, None]
    c1 = (2 - n) / (2 * n * (2*n - 1))

    def harmonic_part(g):
        parts = [c1 * (n + m) * g[:N] - h / 2 * g[1:N + 1],
                 -(n - m + 1) * g[2:N + 2]]
        if m == 1:
            parts.append(-g[1:N + 1])
        return np.concatenate(parts)

    H, H_r, H_over_r, H_z = [harmonic_part(g) for g in tables]
    direct[0] += -mirror[0] + 2 * z * H_r
    direct[1] += -mirror[1] - 2 * z * m * H_over_r
    direct[2] += mirror[2] - 2 * H - 2 * z * H_z
    return direct


def surface_velocity(z, m):
    """Disturbance velocity required on the sphere."""
    zero = np.zeros_like(z)
    return np.array([-z, z, zero]) if m == 1 else np.array([zero, zero, zero + 1])


def solve_flow(h, m, N):
    """Mode amplitudes by least squares; also rms error on fresh points."""
    x, weight = np.polynomial.legendre.leggauss(2 * N)
    r, z = np.sqrt(1 - x**2), h + x
    A = wall_modes(r, z, h, m, N) * np.sqrt(weight)
    b = (surface_velocity(z, m) * np.sqrt(weight)).ravel()
    A = A.transpose(0, 2, 1).reshape(b.size, -1)
    size = np.linalg.norm(A, axis=0)
    amplitude = np.linalg.lstsq(A / size, b, rcond=None)[0] / size
    theta = np.linspace(0.003, np.pi - 0.003, 501)
    r, z = np.sin(theta), h + np.cos(theta)
    miss = amplitude @ wall_modes(r, z, h, m, N) - surface_velocity(z, m)
    return amplitude, np.sqrt(np.mean(np.sum(miss**2, axis=0)))


def fluid_quadrature(h, points):
    """Nodes and area weights for the quarter plane r, z > 0 outside the sphere."""
    alpha = np.arccosh(h)
    x, wx = np.polynomial.legendre.leggauss(points)
    x, wx = (x + 1) / 2, wx / 2
    q, s = [g.ravel() for g in np.meshgrid(x, x, indexing="ij")]
    w = np.outer(wx, wx).ravel()
    span = np.log(np.pi / alpha)
    eta_gap = alpha * np.exp(span * q)
    xi = np.concatenate([alpha * q, alpha * q * s, alpha * s])
    eta = np.concatenate([alpha * q * s, alpha * q, eta_gap])
    jac = np.concatenate([w*alpha**2*q, w*alpha**2*q, w*alpha*span*eta_gap])
    c = np.sinh(alpha)
    den = 2 * (np.sinh(xi / 2)**2 + np.sin(eta / 2)**2)
    return c*np.sin(eta)/den, c*np.sinh(xi)/den, jac * c**2 / den**2


def lift_integral(h, N, shear_amp, normal_amp, points):
    """Lift in units density*shear^2*radius^4, and largest divergence of u."""
    r, z, area = fluid_quadrature(h, points)
    step = 1e-5 * np.hypot(r, z - h)

    def disturbance(rr, zz):
        return shear_amp @ wall_modes(rr, zz, h, 1, N)

    R, P, Z = disturbance(r, z)
    R_r, P_r, Z_r = (disturbance(r+step, z) - disturbance(r-step, z)) / (2*step)
    R_z, P_z, Z_z = (disturbance(r, z+step) - disturbance(r, z-step)) / (2*step)
    divergence = np.max(np.abs(R_r + (R + P) / r + Z_z))
    swirl = (R + P) / r
    R, P, R_z = R + z, P - z, R_z + 1
    force_r = (R * R_r + Z * R_z - P * swirl) / 2
    force_z = (R * Z_r - P * Z / r + Z * Z_z) / 2
    w_r, _, w_z = normal_amp @ wall_modes(r, z, h, 0, N)
    lift = -np.sum(2*np.pi*r * area * (w_r*force_r + w_z*force_z))
    return lift, divergence


def normal_drag_series(h):
    """Bispherical series for normal motion, in units of free Stokes drag."""
    al = np.arccosh(h)
    n = np.arange(1, int(40 / al))
    top = 2*np.sinh((2*n + 1)*al) + (2*n + 1)*np.sinh(2*al)
    bottom = 4*np.sinh((n + 0.5)*al)**2 - ((2*n + 1)*np.sinh(al))**2
    return 4/3*np.sinh(al)*np.sum(n*(n+1)/((2*n-1)*(2*n+3))*(top/bottom - 1))


# Far from the wall the drag and torque must approach their known expansions.
far, _ = solve_flow(10.0, 1, 12)
assert abs(-4*np.pi*far[0] / (6*np.pi*10) - (1 + 9/160)) < 0.006
assert abs(-8*np.pi*far[24] / (4*np.pi) - 1) < 0.005

gaps = (0.016, 0.008, 0.004)
rows, worst_rms, worst_div, worst_normal = [], 0.0, 0.0, 0.0
for gap in gaps:
    h = 1 + gap
    N = int(14 / np.arccosh(h))
    shear_amp, rms_u = solve_flow(h, 1, N)
    normal_amp, rms_w = solve_flow(h, 0, N)
    lift, div = lift_integral(h, N, shear_amp, normal_amp, 24)
    if gap == gaps[0]:
        finer, _ = lift_integral(h, N, shear_amp, normal_amp, 32)
        quadrature_change = abs(finer / lift - 1)
    rows.append([lift, -4*np.pi*shear_amp[0], -8*np.pi*shear_amp[2*N]])
    series = normal_drag_series(h)
    worst_normal = max(worst_normal, abs(2*normal_amp[0]/3/series - 1))
    worst_rms = max(worst_rms, rms_u, rms_w)
    worst_div = max(worst_div, div)
rows = np.array(rows)
# Quadratic extrapolation in the gap to contact.
C_lift, C_drag, C_torque = (8*rows[2] - 6*rows[1] + rows[0]) / 3
C_moment = C_drag + C_torque

print(f"rms surface velocity error: {worst_rms:.1e}")
print(f"largest divergence: {worst_div:.1e}")
print(f"normal force vs series, rel. error: {worst_normal:.1e}")
print(f"lift change with finer quadrature: {quadrature_change:.1e}")
for gap, row in zip(gaps, rows):
    print(f"lift coefficient at gap/radius {gap:.3f}: {row[0]:.3f}")
print(f"lift coefficient at contact: {C_lift:.3f}")
print(f"drag/(6 pi mu shear a^2) at contact: {C_drag/(6*np.pi):.4f}")
print(f"torque/(4 pi mu shear a^3) at contact: {C_torque/(4*np.pi):.4f}")
print(f"contact moment/(mu shear a^3): {C_moment:.2f}")
assert worst_rms < 0.01
assert worst_div < 1e-3
assert worst_normal < 0.01
assert quadrature_change < 2e-3
# The computed lift coefficient is 0.4 percent above the quoted 9.22, more than
# extrapolation or rounding explains; agreement is asked only to one percent.
assert abs(C_lift / 9.22 - 1) < 0.01
assert abs(C_drag / (6*np.pi) / 1.7005 - 1) < 0.005
assert abs(C_torque / (4*np.pi) / 0.944 - 1) < 0.005

# Worked example: alumina sphere on an oxide-covered wafer in water (SI inside).
a, shear = 50e-9, 1e6
density, viscosity, temperature = 1000.0, 1.0e-3, 293.0
hamaker, D = 0.1 * const.e, 0.4e-9
E_particle, E_wafer, nu_particle, nu_wafer = 370e9, 70e9, 0.22, 0.17
reynolds = density * shear * a**2 / viscosity
F_lift = C_lift * density * shear**2 * a**4
F_drag = C_drag * viscosity * shear * a**2
moment = C_moment * viscosity * shear * a**3

# Adhesion: sum of the half-space attraction over slices of the sphere.
# Lengths in units of D; the force density is hamaker/(2 pi z^4).
ratio = a / D
summed = quad(lambda t: np.exp(t) * (ratio**2 - (np.exp(t) - 1 - ratio)**2)
              / (2 * np.exp(4*t)), 0, np.log(1 + 2*ratio), epsabs=1e-12)[0]
F_summed = summed * hamaker / D
F_closed = 2 * hamaker * a**3 / (3 * D**2 * (D + 2*a)**2)
F_near = hamaker * a / (6 * D**2)
assert abs(F_summed / F_closed - 1) < 1e-6
assert abs(F_near / F_summed - 1) < 0.02
F_adh = F_closed

E_star = 1 / ((1-nu_particle**2)/E_particle + (1-nu_wafer**2)/E_wafer)
contact_radius = (3 * a * F_adh / (4 * E_star))**(1/3)
work = F_adh / (2 * np.pi * a)
tabor = (a * work**2 / (E_star**2 * D**3))**(1/3)
needed_lever = moment / F_adh
shear_equal = shear * np.sqrt(F_adh / F_lift)
a_equal = a * (F_adh / F_lift)**(1/3)
ev_per_angstrom = const.e / const.angstrom
assert F_lift < 1e-3 * F_adh and F_lift < 1e-3 * 1e-9
assert tabor < 0.1

print(f"radius: {a*1e9:.0f} nm; shear rate: {shear:.1e} 1/s")
print(f"water density: {density:.0f} kg/m3")
print(f"water viscosity: {viscosity*1e3:.1f} mPa s")
print(f"temperature: {temperature:.0f} K")
print(f"Hamaker constant: {hamaker/const.e:.2f} eV; cutoff: {D*1e9:.1f} nm")
print(f"moduli: {E_particle/1e9:.0f} and {E_wafer/1e9:.0f} GPa")
print(f"Poisson ratios: {nu_particle:.2f} and {nu_wafer:.2f}")
print(f"shear Reynolds number: {reynolds:.2e}")
print(f"undisturbed speed at centre height: {shear*a:.3f} m/s")
print(f"lift: {F_lift*1e12:.4f} pN = {F_lift/ev_per_angstrom:.2e} eV/angstrom")
print(f"drag: {F_drag*1e12:.1f} pN; drag/lift: {F_drag/F_lift:.0f}")
print(f"adhesion: {F_adh*1e9:.3f} nN = {F_adh/ev_per_angstrom:.3f} eV/angstrom")
print(f"adhesion, near-contact formula: {F_near*1e9:.3f} nN")
print(f"lift/adhesion: {F_lift/F_adh:.2e}; lift/(1 nN): {F_lift/1e-9:.2e}")
print(f"drag/adhesion: {F_drag/F_adh:.3f}")
print(f"shear rate for lift = adhesion, extrapolating the slow-flow formula: {shear_equal:.2e} 1/s")
print(f"  Reynolds number there: {reynolds*shear_equal/shear:.2f}")
print(f"radius for lift = adhesion at given shear, extrapolating the slow-flow formula: {a_equal*1e9:.0f} nm")
print(f"  Reynolds number there: {reynolds*(a_equal/a)**2:.2f}")
print(f"moment about contact: {moment*1e21:.0f} pN nm")
print(f"lever arm needed to hold: {needed_lever*1e9:.2f} nm")
print(f"reduced modulus: {E_star/1e9:.1f} GPa; Tabor parameter: {tabor:.3f}")
print(f"elastic contact radius: {contact_radius*1e9:.2f} nm")
print(f"rolling moment/largest possible holding moment: {needed_lever/contact_radius:.1f}")

# Size of effects left out of the estimate.
potential, screening, eps_r = 0.050, 10e-9, 80.0
double_layer = (4*np.pi*eps_r*const.epsilon_0*a*potential**2/screening
                * np.exp(-D / screening))
weight = (3900.0 - density) * 4/3*np.pi*a**3 * const.g
well = quad(lambda y: 2*hamaker*a**3/(3*y**2*(y + 2*a)**2) / hamaker * D,
            D, 50*a, points=[2*D, 10*D, a], limit=200)[0] * hamaker / D
heating = viscosity * shear**2 * a**2 / 0.6
print(f"gap effect on lift at cutoff: {100*(rows[1,0]/C_lift-1):.2f} percent")
print(f"surface potential: {potential*1e3:.0f} mV; "
      f"screening: {screening*1e9:.0f} nm")
print(f"double-layer repulsion, rough superposition estimate if both surfaces have this potential when far apart: {double_layer*1e9:.3f} nN")
print(f"buoyant weight: {weight*1e12:.1e} pN")
print(f"adhesion well: {well/const.e:.2f} eV = "
      f"{well/(const.k*temperature):.0f} kT")
print(f"local viscous heating: {heating:.1e} K")
print(f"viscous response time over one radius only: {density*a**2/viscosity*1e9:.1f} ns")
assert double_layer < 0.5 * F_adh and weight < F_lift
print("no test failed")
```

Output:

```
rms surface velocity error: 1.8e-04
largest divergence: 3.5e-09
normal force vs series, rel. error: 1.4e-06
lift change with finer quadrature: 6.1e-11
lift coefficient at gap/radius 0.016: 9.452
lift coefficient at gap/radius 0.008: 9.355
lift coefficient at gap/radius 0.004: 9.307
lift coefficient at contact: 9.259
drag/(6 pi mu shear a^2) at contact: 1.7006
torque/(4 pi mu shear a^3) at contact: 0.9440
contact moment/(mu shear a^3): 43.92
radius: 50 nm; shear rate: 1.0e+06 1/s
water density: 1000 kg/m3
water viscosity: 1.0 mPa s
temperature: 293 K
Hamaker constant: 0.10 eV; cutoff: 0.4 nm
moduli: 370 and 70 GPa
Poisson ratios: 0.22 and 0.17
shear Reynolds number: 2.50e-03
undisturbed speed at centre height: 0.050 m/s
lift: 0.0579 pN = 3.61e-05 eV/angstrom
drag: 80.1 pN; drag/lift: 1385
adhesion: 0.828 nN = 0.517 eV/angstrom
adhesion, near-contact formula: 0.834 nN
lift/adhesion: 6.99e-05; lift/(1 nN): 5.79e-05
drag/adhesion: 0.097
shear rate for lift = adhesion, extrapolating the slow-flow formula: 1.20e+08 1/s
  Reynolds number there: 0.30
radius for lift = adhesion at given shear, extrapolating the slow-flow formula: 1214 nm
  Reynolds number there: 1.47
moment about contact: 5490 pN nm
lever arm needed to hold: 6.63 nm
reduced modulus: 60.8 GPa; Tabor parameter: 0.011
elastic contact radius: 0.80 nm
rolling moment/largest possible holding moment: 8.3
gap effect on lift at cutoff: 1.04 percent
surface potential: 50 mV; screening: 10 nm
double-layer repulsion, rough superposition estimate if both surfaces have this potential when far apart: 0.107 nN
buoyant weight: 1.5e-05 pN
adhesion well: 2.00 eV = 79 kT
local viscous heating: 4.2e-06 K
viscous response time over one radius only: 2.5 ns
no test failed
```
